**Antithetic thermal displacements: odd-order cancellation and variance ratio**

For Gaussian nuclear displacements q, averaging an observable O over q and −q removes its odd part. At equal cost, the variance relative to independent sampling is R = 2Ve/(Ve+Vo), where Ve and Vo are the variances of the even and odd parts. The program asserts the thermal moments, the gap-variance formulas against quadrature, the second- and fourth-order growth of the pair average, and the agreement of R with direct simulation. It also asserts closed forms for a step and a line with a linear gap, the mean displacement in a cubic nuclear potential, and the first three moments of a linearly coupled absorption line. For the three-mode toy gap at 300 K the output gives R = 0.386, a variance reduction by a factor of 2.6. For spectra, R depends on photon energy and approaches 2 for phonon-assisted absorption well above the edge, where pairing wastes half the work. Rough GaN-like inputs size the neglected effects; the couplings are toy values, so the output is not a prediction of the GaN spectrum.

## Numerical check

```python
"""Antithetic sampling of thermal nuclear displacements.

Result under test: for Gaussian displacements q, the pair mean
[O(q)+O(-q)]/2 removes the odd part of O. At equal cost its variance,
relative to two independent samples, is R = 2 Ve/(Ve+Vo), where Ve and Vo
are the variances of the even and odd parts. Thus 0 <= R <= 2.

q      : normal coordinates in units of the zero-point rms amplitude
s      : thermal variances of q, coth(phonon energy / 2kT)
gap(q) : E0 + a.q + q.B.q/2 + sum(c q^3), all energies in meV
gamma  : smoothing width of the static-lattice spectra, meV
Couplings are round toy values; phonon energies and gap are GaN-like, rough.
"""
import numpy as np
from scipy import constants
from scipy.special import ndtr, owens_t

K_B = constants.k / constants.e * 1000.0       # meV/K
T = 300.0
phonon = np.array([20.0, 70.0, 90.0])
E0 = 3650.0
a = np.array([15.0, 40.0, -30.0])
B = np.array([[-12.0, 4.0, 2.0], [4.0, -20.0, 3.0], [2.0, 3.0, -16.0]])
c = np.array([0.4, 1.0, -0.8])
gamma = 25.0


def thermal_variance(energy, temperature):
    return 1.0 / np.tanh(energy / (2 * K_B * temperature))


def gap(q):
    return E0 + a @ q + 0.5 * np.sum(q * (B @ q), axis=0) + c @ q**3


def gap_variances(s):
    Bs = B * s[None, :]
    even = 0.5 * np.trace(Bs @ Bs)
    odd = np.sum(a**2 * s + 6 * a * c * s**2 + 15 * c**2 * s**3)
    return even, odd


def q_power(size, power):
    """Matrix of q^power in the number basis, free of edge truncation."""
    big = size + power + 1
    ladder = np.diag(np.sqrt(np.arange(1, big)), 1)
    return np.linalg.matrix_power(ladder + ladder.T, power)[:size, :size]


def boltzmann(levels):
    p = np.exp(-(levels - levels.min()) / (K_B * T))
    return p / p.sum()


s = thermal_variance(phonon, T)

# Thermal moments from the quantum oscillator, against the Gaussian law.
for energy, var in zip(phonon, s):
    p = boltzmann(energy * (np.arange(80) + 0.5))
    assert abs(p @ np.diag(q_power(80, 2)) / var - 1) < 1e-9
    assert abs(p @ np.diag(q_power(80, 4)) / (3 * var**2) - 1) < 1e-9


def gaussian_grid(n):
    x, w = np.polynomial.hermite_e.hermegauss(n)
    w = w / w.sum()
    grid = np.array(np.meshgrid(x, x, x, indexing="ij")).reshape(3, -1)
    weight = np.einsum("i,j,k->ijk", w, w, w).ravel()
    return grid * np.sqrt(s)[:, None], weight


# Parity variances of the gap: quadrature against moment formulas.
Ve, Vo = gap_variances(s)
mean_gap = E0 + 0.5 * np.sum(np.diag(B) * s)
q_grid, w_grid = gaussian_grid(48)
g_plus, g_minus = gap(q_grid), gap(-q_grid)
half_sum, half_diff = (g_plus + g_minus) / 2, (g_plus - g_minus) / 2
mean_quad = w_grid @ g_plus
assert abs(mean_quad - mean_gap) < 1e-6
assert abs(w_grid @ (half_sum - mean_quad)**2 / Ve - 1) < 1e-7
assert abs(w_grid @ half_diff**2 / Vo - 1) < 1e-7
assert abs(w_grid @ (g_plus - mean_quad)**2 / (Ve + Vo) - 1) < 1e-7
R_gap = 2 * Ve / (Ve + Vo)

# Small displacements: the pair mean has a second-order term, then fourth.
direction = np.array([[0.7], [1.1], [-0.5]])
u0 = 0.8
photon = E0 + u0 * gamma
density = np.exp(-u0**2 / 2) / np.sqrt(2 * np.pi)
slope, curvature = -density / gamma, -u0 * density / gamma**2
second = 0.5 * (curvature * (a @ direction)[0]**2
                + slope * (direction.T @ B @ direction)[0, 0])


def step_at(scale):
    return ndtr((photon - gap(scale * direction)[0]) / gamma)


single_dev, pair_dev, remainder = [], [], []
for scale in (0.01, 0.02):
    pair = 0.5 * (step_at(scale) + step_at(-scale)) - ndtr(u0)
    single_dev.append(step_at(scale) - ndtr(u0))
    pair_dev.append(pair)
    remainder.append(pair - second * scale**2)
growth = [v[1] / v[0] for v in (single_dev, pair_dev, remainder)]
assert abs(growth[0] - 2) < 0.1
assert abs(growth[1] - 4) < 0.1
assert abs(growth[2] - 16) < 0.8

# Direct simulation at equal cost.
rng = np.random.default_rng(20240)
N = 200000
q1 = rng.standard_normal((3, N)) * np.sqrt(s)[:, None]
q2 = rng.standard_normal((3, N)) * np.sqrt(s)[:, None]


def simulated_ratio(observable):
    """Variance ratio and its standard error (delta method)."""
    first = observable(q1)
    paired = 0.5 * (first + observable(-q1))
    independent = 0.5 * (first + observable(q2))
    dp = (paired - paired.mean())**2
    di = (independent - independent.mean())**2
    ratio = dp.mean() / di.mean()
    error = np.std(dp - ratio * di) / np.sqrt(N) / di.mean()
    return ratio, error


R_sim, R_err = simulated_ratio(gap)
assert abs(R_sim - R_gap) < 5 * R_err
plus, minus = gap(q1), gap(-q1)
pair_mean = 0.5 * (plus + minus)
pair_diff = 0.5 * (plus - minus)
assert abs(np.mean(pair_diff**2) / Vo - 1) < 0.03
pilot = 200
pilot_even = np.var(pair_mean[:pilot], ddof=1)
pilot_odd = np.mean(pair_diff[:pilot]**2)
pilot_R = 2 * pilot_even / (pilot_even + pilot_odd)
batch = 16
batch_error = np.std(pair_mean.reshape(-1, batch).mean(axis=1))
correct_error = np.sqrt(Ve / batch)
naive_error = np.sqrt((Ve + Vo) / (2 * batch))
assert abs(batch_error / correct_error - 1) < 0.04

# Linear gap: closed forms for a smeared step and a Gaussian line.
s_lin = np.sum(a**2 * s)
v = gamma**2 + s_lin
rho = s_lin / v


def joint_step(h, r):
    return ndtr(h) - 2 * owens_t(h, np.sqrt((1 - r) / (1 + r)))


def linear_ratios(d):
    h = d / np.sqrt(v)
    step = 1 + ((joint_step(h, -rho) - ndtr(h)**2)
                / (joint_step(h, rho) - ndtr(h)**2))
    norm = np.sqrt(1 - rho**2)
    mean2 = np.exp(-h**2)
    same = np.exp(-h**2 / (1 + rho)) / norm
    opposite = np.exp(-h**2 / (1 - rho)) / norm
    return step, 1 + (opposite - mean2) / (same - mean2)


z = np.linspace(-10, 10, 8001)
wz = np.exp(-z**2 / 2)
wz /= wz.sum()
linear_rows = []
for d in (0.0, 50.0, 100.0):
    up = (d - np.sqrt(s_lin) * z) / gamma
    formula = linear_ratios(d)
    for shape, value in zip((ndtr, lambda u: np.exp(-u**2 / 2)), formula):
        f = shape(up)
        m = wz @ f
        direct = 1 + (wz @ (f * f[::-1]) - m**2) / (wz @ f**2 - m**2)
        assert abs(direct - value) < 1e-6
    assert formula[0] < 1
    linear_rows.append((d, *formula))

# Nonlinear gap: quadrature against simulation for four kinds of spectrum.
shapes = {
    "step": lambda q, E: ndtr((E - gap(q)) / gamma),
    "line": lambda q, E: np.exp(-((E - gap(q)) / gamma)**2 / 2),
    "root": lambda q, E: np.sqrt(np.logaddexp(0, (E - gap(q)) / gamma)),
    "assisted": lambda q, E: q[0]**2 * ndtr((E - gap(q)) / gamma),
}


def quadrature_ratio(observable, q, w):
    f, g = observable(q), observable(-q)
    m = w @ f
    return 1 + (w @ (f * g) - m**2) / (w @ f**2 - m**2)


q_coarse, w_coarse = gaussian_grid(40)
spectral_rows, grid_change, worst_sigma = [], 0.0, 0.0
for offset in (-100.0, -50.0, 0.0, 50.0, 100.0, 150.0):
    row = [offset]
    for shape in shapes.values():
        def observable(q, shape=shape, E=mean_gap + offset):
            return shape(q, E)
        fine = quadrature_ratio(observable, q_grid, w_grid)
        coarse = quadrature_ratio(observable, q_coarse, w_coarse)
        grid_change = max(grid_change, abs(fine - coarse))
        sim, err = simulated_ratio(observable)
        worst_sigma = max(worst_sigma, abs(sim - fine) / err)
        row.append(fine)
    spectral_rows.append(row)
assert grid_change < 5e-3
assert worst_sigma < 5
assert spectral_rows[-1][4] > 1.5

# Neglected cubic nuclear potential kappa q^3, kappa = 0.01 phonon energy.
odd_means, mean_q = [], []
for j, energy in enumerate(phonon):
    kappa = 0.01 * energy
    size = 40
    H = np.diag(energy * (np.arange(size) + 0.5)) + kappa * q_power(size, 3)
    levels, states = np.linalg.eigh(H)
    rho_th = (states * boltzmann(levels)) @ states.T
    moments = [np.trace(rho_th @ q_power(size, n)) for n in (1, 2, 3)]
    assert abs(moments[0] / (-6 * kappa * moments[1] / energy) - 1) < 1e-4
    mean_q.append(moments[0])
    odd_means.append(a[j] * moments[0] + c[j] * moments[2])

# Neglected phonon dynamics: exact moments of a linearly coupled line.
for energy, coupling, var in zip(phonon, a, s):
    size = 80
    ground = energy * (np.arange(size) + 0.5)
    excited, states = np.linalg.eigh(np.diag(ground)
                                     + coupling * q_power(size, 1))
    weight = states**2 * boltzmann(ground)[:, None]
    transition = excited[None, :] - ground[:, None]
    assert abs(np.sum(weight * transition)) < 1e-6
    assert abs(np.sum(weight * transition**2) / (coupling**2 * var) - 1) < 1e-6
    assert abs(np.sum(weight * transition**3)
               / (coupling**2 * energy) - 1) < 1e-6
skewness = np.sum(a**2 * phonon) / s_lin**1.5

# Other neglected effects, from rough GaN-like inputs.
exciton = 25.0                  # binding energy, meV
deformation = -8000.0           # gap change per unit volume strain, meV
expansion = 2e-6                # mean linear expansion from 0 to 300 K, 1/K
expansion_shift = deformation * 3 * expansion * T
total_zero_point = -150.0       # whole zero-point gap shift, meV
toy_zero_point = 0.5 * np.trace(B)
bath_modes = 3 * 96 - 3 - len(phonon)
b_bath = 2 * (total_zero_point - toy_zero_point) / bath_modes
bath_even = 0.5 * bath_modes * (b_bath * thermal_variance(70.0, T))**2
R_bath = 2 * (Ve + bath_even) / (Ve + Vo + bath_even)

print("temperature: %.0f K; kT: %.2f meV" % (T, K_B * T))
print("phonon energies (meV):", phonon)
print("thermal variances of q (zero-point units):", np.round(s, 4))
print("static gap E0: %.3f eV; smearing gamma: %.0f meV" % (E0 / 1000, gamma))
print("linear couplings a (meV):", a)
print("quadratic couplings B (meV):", B.tolist())
print("cubic couplings c (meV):", c)
print("mean gap: %.4f eV; thermal shift from E0: %.2f meV"
      % (mean_gap / 1000, mean_gap - E0))
print("even variance Ve: %.1f meV^2; odd variance Vo: %.1f meV^2" % (Ve, Vo))
print("gap standard deviation: %.2f meV" % np.sqrt(Ve + Vo))
print("gap variance ratio R, formula: %.4f" % R_gap)
print("gap R, simulated: %.4f +- %.4f (%d pairs)" % (R_sim, R_err, N))
print("variance reduction factor 1/R: %.3f" % (1 / R_gap))
print("evaluations for 1 meV error: paired %d, independent %d"
      % (2 * np.ceil(Ve), np.ceil(Ve + Vo)))
print("pilot of %d pairs: Ve %.0f, Vo %.0f meV^2, R %.3f"
      % (pilot, pilot_even, pilot_odd, pilot_R))
print("error of %d-pair mean: observed %.3f, from Ve %.3f meV"
      % (batch, batch_error, correct_error))
print("error if the 2N values are called independent: %.3f meV" % naive_error)
print("growth on doubling q: single %.3f, pair %.3f, remainder %.3f"
      % tuple(growth))
for temperature in (10.0, 300.0, 400.0, 600.0):
    e, o = gap_variances(thermal_variance(phonon, temperature))
    print("T %.0f K: Ve %.1f, Vo %.1f meV^2, R %.4f"
          % (temperature, e, o, 2 * e / (e + o)))
print("linear-gap standard deviation: %.2f meV; rho: %.4f"
      % (np.sqrt(s_lin), rho))
for row in linear_rows:
    print("linear gap, photon offset %.0f meV: R step %.4f, line %.4f" % row)
print("nonlinear gap, offset from mean gap (meV), then R for:",
      ", ".join(shapes))
for row in spectral_rows:
    print("  %+5.0f  %.4f  %.4f  %.4f  %.4f" % tuple(row))
print("largest change of R between grids: %.1e" % grid_change)
print("largest simulation deviation: %.2f standard errors" % worst_sigma)
print("cubic nuclear potential / phonon energy: 0.01; mean q:",
      np.round(mean_q, 4))
print("missed odd gap mean: %.2f meV; sum of magnitudes: %.2f meV"
      % (sum(odd_means), np.sum(np.abs(odd_means))))
print("missed dynamic skewness of linear-coupling line: %.3f" % skewness)
print("rough exciton binding: %.0f meV; over gap deviation: %.2f"
      % (exciton, exciton / np.sqrt(Ve + Vo)))
print("rough inputs: deformation %.0f eV, expansion %.0e 1/K"
      % (deformation / 1000, expansion))
print("rough thermal-expansion gap shift: %.1f meV" % expansion_shift)
print("rough full zero-point shift: %.0f meV; toy part: %.0f meV"
      % (total_zero_point, toy_zero_point))
print("%d omitted modes: added Ve %.1f meV^2, gap R becomes %.4f"
      % (bath_modes, bath_even, R_bath))
print("every check passed")
```

Printed output:

```
temperature: 300 K; kT: 25.85 meV
phonon energies (meV): [20. 70. 90.]
thermal variances of q (zero-point units): [2.7129 1.1429 1.0635]
static gap E0: 3.650 eV; smearing gamma: 25 meV
linear couplings a (meV): [ 15.  40. -30.]
quadratic couplings B (meV): [[-12.0, 4.0, 2.0], [4.0, -20.0, 3.0], [2.0, 3.0, -16.0]]
cubic couplings c (meV): [ 0.4  1.  -0.8]
mean gap: 3.6138 eV; thermal shift from E0: -36.21 meV
even variance Ve: 1008.0 meV^2; odd variance Vo: 4219.4 meV^2
gap standard deviation: 72.30 meV
gap variance ratio R, formula: 0.3857
gap R, simulated: 0.3850 +- 0.0025 (200000 pairs)
variance reduction factor 1/R: 2.593
evaluations for 1 meV error: paired 2018, independent 5228
pilot of 200 pairs: Ve 1097, Vo 4340 meV^2, R 0.404
error of 16-pair mean: observed 7.890, from Ve 7.937 meV
error if the 2N values are called independent: 12.781 meV
growth on doubling q: single 2.017, pair 3.998, remainder 15.995
T 10 K: Ve 429.0, Vo 3172.0 meV^2, R 0.2383
T 300 K: Ve 1008.0, Vo 4219.4 meV^2, R 0.3857
T 400 K: Ve 1518.6, Vo 5130.2 meV^2, R 0.4568
T 600 K: Ve 3002.2, Vo 7589.7 meV^2, R 0.5669
linear-gap standard deviation: 58.28 meV; rho: 0.8446
linear gap, photon offset 0 meV: R step 0.0000, line 2.0000
linear gap, photon offset 50 meV: R step 0.5543, line 0.3685
linear gap, photon offset 100 meV: R step 0.8865, line 0.7930
nonlinear gap, offset from mean gap (meV), then R for: step, line, root, assisted
   -100  0.8868  0.8654  0.7796  1.0932
    -50  0.7180  0.7509  0.6334  1.2110
     +0  0.3829  1.1550  0.4600  1.4605
    +50  0.4226  0.6490  0.3358  1.7837
   +100  0.8239  0.6926  0.2973  1.9691
   +150  0.9647  0.9451  0.3010  1.9995
largest change of R between grids: 7.3e-04
largest simulation deviation: 1.47 standard errors
cubic nuclear potential / phonon energy: 0.01; mean q: [-0.1713 -0.0695 -0.0645]
missed odd gap mean: -4.49 meV; sum of magnitudes: 8.79 meV
missed dynamic skewness of linear-coupling line: 0.998
rough exciton binding: 25 meV; over gap deviation: 0.35
rough inputs: deformation -8 eV, expansion 2e-06 1/K
rough thermal-expansion gap shift: -14.4 meV
rough full zero-point shift: -150 meV; toy part: -24 meV
282 omitted modes: added Ve 147.1 meV^2, gap R becomes 0.4298
every check passed
```
